\section*{Effective gyromagnetic ratio of a rigidly coupled ferrimagnet and its divergence, part 2}

How do finite exchange and damping limit the resonance frequency of a two-sublattice ferrimagnet where its rigid-model gyromagnetic ratio diverges? SI units are used.

Sublattice $a=1,2$ has unit direction $\mathbf m_a$, fixed magnetization $M_a$, gyromagnetic magnitude $\gamma_a=g_a\mu_B/\hbar$ and $s_a=M_a/\gamma_a$; its angular-momentum density is $-s_a\mathbf m_a$. Net quantities are $M=M_1-M_2$ and $S=s_1-s_2$. The energy density is
\[
u=\Lambda\,\mathbf m_1\!\cdot\!\mathbf m_2-\mathbf B\cdot(M_1\mathbf m_1+M_2\mathbf m_2)-K_1m_{1z}^2-K_2m_{2z}^2,
\]
with exchange density $\Lambda>0$, anisotropy $K=K_1+K_2$ and field $B$ along the easy axis $z$. With $\mathbf h_a=-\partial u/\partial\mathbf m_a$,
\begin{equation}
s_a\frac{d\mathbf m_a}{dt}=-\mathbf m_a\times\mathbf h_a .
\label{eq:LL}
\end{equation}

Rigidly antiparallel sublattices give $\gamma_{\rm eff}=M/S$ and, near $\mathbf m_1=-\mathbf m_2=+\hat{\mathbf z}$, $\omega_{\rm rigid}=\tau/S$, where $\tau=MB+2K$. At the pole, with $s=s_1=s_2$,
\begin{equation}
M\big|_{S=0}=s(\gamma_1-\gamma_2).
\label{eq:MatA}
\end{equation}

For finite exchange, let $\rho=s_1s_2/\Lambda$, $a_1=M_1B+2K_1$, $a_2=-M_2B+2K_2$ and $\psi_a=m_{ax}+im_{ay}\propto e^{i\omega t}$; positive $\omega$ is counterclockwise about $+z$. Small motions obey
\begin{align}
s_1\dot\psi_1&=i[(\Lambda+a_1)\psi_1+\Lambda\psi_2],\nonumber\\
s_2\dot\psi_2&=-i[(\Lambda+a_2)\psi_2+\Lambda\psi_1].
\label{eq:psi}
\end{align}
\begin{equation}
(\Lambda+a_1-s_1\omega)(\Lambda+a_2+s_2\omega)=\Lambda^2 .
\label{eq:det}
\end{equation}
\begin{equation}
\tau-S\omega+\frac{(a_1-s_1\omega)(a_2+s_2\omega)}{\Lambda}=0 .
\label{eq:exact}
\end{equation}

The temperature model is $M_a(T)=M_{a0}(1-T/T_c)^{\beta_a}$, with ordering temperature $T_c$ and $\Delta\beta=\beta_2-\beta_1>0$. $M=0$ at $T_M$ and $S=0$ at $T_A$:
\begin{align}
T_M&=T_c\left[1-\left(\frac{M_{10}}{M_{20}}\right)^{1/\Delta\beta}\right],\nonumber\\
T_A&=T_c\left[1-\left(\frac{M_{10}\gamma_2}{M_{20}\gamma_1}\right)^{1/\Delta\beta}\right].
\label{eq:TA}
\end{align}
Near $T_A$, with $\delta=(T-T_A)/(T_c-T_A)$,
\begin{equation}
\gamma_{\rm eff}=\frac{(\gamma_1-\gamma_2)(T_c-T_A)}{\Delta\beta\,(T-T_A)}
+\gamma_1-(\gamma_1-\gamma_2)\frac{1+\Delta\beta}{2\Delta\beta}+O(\delta).
\label{eq:Tpole}
\end{equation}

The final table also lists a dimensionless time integration of \eqref{eq:LL} without imposed rigidity: $M_1=\gamma_1=1$, $\gamma_2=0.8$, $\Lambda=100$, $B=0.01$, $K=0$, initial tilt 0.6 rad, duration 60. Its "simulated gamma" is the final angle turned divided by duration and $B$.

\subsection{How exchange limits the frequency}

The product in \eqref{eq:exact} is $a_1a_2+(s_2a_1-s_1a_2)\omega-s_1s_2\omega^2$. Changing the overall sign turns the equation into
\begin{equation}
\rho\omega^2+\left(S-\frac{s_2a_1-s_1a_2}{\Lambda}\right)\omega-\tau-\frac{a_1a_2}{\Lambda}=0 .
\label{eq:quad}
\end{equation}
The correction to $S$ can be written out with $M_a=\gamma_as_a$:
\begin{equation}
\frac{s_2a_1-s_1a_2}{\Lambda}=\rho(\gamma_1+\gamma_2)B+2\rho\left(\frac{K_1}{s_1}-\frac{K_2}{s_2}\right).
\label{eq:shift}
\end{equation}
When this correction is small compared with $\sqrt{S^2+4\rho\tau}$, and $|a_1a_2|/\Lambda\ll\tau$, the leading form is
\begin{equation}
\rho\omega^2+S\omega-\tau=0,\qquad
\omega_\pm=\frac{-S\pm\sqrt{S^2+4\rho\tau}}{2\rho}.
\label{eq:lead}
\end{equation}
For $\tau>0$ the roots have opposite signs, because their product is $-\tau/\rho$. The root of smaller magnitude has the sign of $S$. Multiplying numerator and denominator by the conjugate of the numerator gives its magnitude,
\begin{equation}
|\omega|=\frac{2\tau}{|S|+\sqrt{S^2+4\rho\tau}} .
\label{eq:soft}
\end{equation}
Far from the pole, the terms dropped in \eqref{eq:lead} can change the frequency as much as the term $\rho\omega^2$ does, so the first correction to the rigid frequency must come from \eqref{eq:exact}. Inserting $\omega=\tau/S$ in its last term makes the two factors $\mp(s_2a_1+s_1a_2)/S$, and hence
\begin{equation}
\omega\simeq\frac{\tau}{S}\left[1-\frac{(s_2a_1+s_1a_2)^2}{\Lambda\tau S^2}\right].
\end{equation}
For $\tau>0$ this correction lowers the magnitude of the frequency, unless $s_2a_1+s_1a_2=0$, where the rigid value is exact. Since $s_2a_1+s_1a_2=s_1\tau-Sa_1$, the correction is close to $\rho\tau/S^2$ where $s_1\simeq s_2$ and $|Sa_1|\ll s_1\tau$. At $S^2=4\rho\tau$, equation \eqref{eq:soft} gives $2/(1+\sqrt2)=0.83$ times the rigid value. At fixed $\tau$ and $\rho$ the expression is largest at $S=0$, where
\begin{equation}
\omega_\pm=\pm\sqrt{\tau/\rho}.
\label{eq:cap}
\end{equation}
Each root passes continuously through compensation. In the leading form, what changes there is which root has the smaller magnitude, and with it the rotation sense of the slower mode. In the full quadratic \eqref{eq:quad} this change occurs where $S=(s_2a_1-s_1a_2)/\Lambda$, slightly away from compensation.

The limit $K=0$ shows what remains of the divergence. At $S=0$, equations \eqref{eq:cap} and \eqref{eq:MatA} give, for small $B$ with $MB>0$,
\begin{equation}
|\omega|\simeq\sqrt{\frac{MB}{\rho}}=\sqrt{\frac{\Lambda(\gamma_1-\gamma_2)B}{s}} .
\end{equation}
The frequency is finite, but its slope diverges as $B^{-1/2}$. The pole of $M/S$ thus survives as an infinite initial slope in the isotropic case.

With anisotropy the slope becomes finite. Keep the field part of \eqref{eq:shift}, neglect its anisotropy part and $a_1a_2/\Lambda$, and set $S=0$:
\begin{equation}
\rho\omega^2-\rho(\gamma_1+\gamma_2)B\omega-MB-2K=0 .
\end{equation}
Differentiation at $B=0$ gives $2\rho\omega\omega'-\rho(\gamma_1+\gamma_2)\omega-M=0$. On the positive branch,
\begin{equation}
\frac{d\omega}{dB}=\frac{\gamma_1+\gamma_2}{2}+\frac{M}{2\rho\omega_0},\qquad \omega_0=\sqrt{\frac{2K}{\rho}} .
\label{eq:slope}
\end{equation}

The compensated antiferromagnet is a limiting case. For $s_1=s_2=s$, $\gamma_1=\gamma_2=\gamma$ and $K_1=K_2=K/2$, equation \eqref{eq:det} becomes $(\Lambda+K)^2-s^2(\omega-\gamma B)^2=\Lambda^2$. Hence $\omega=\gamma B\pm\sqrt{2K\Lambda+K^2}/s$. Here $M/S$ is $0/0$, while the resonance is well defined and set by exchange and anisotropy together.

\subsection{Damping}

Gilbert damping adds $\alpha_as_a\mathbf m_a\times\dot{\mathbf m}_a$ to the right side of \eqref{eq:LL}. For motion about $+z$ this is $i\alpha_1s_1\dot\psi_1$; about $-z$ it is $-i\alpha_2s_2\dot\psi_2$. Moving these terms to the left of \eqref{eq:psi} replaces $s_1$ by $s_1(1-i\alpha_1)$ and $s_2$ by $s_2(1+i\alpha_2)$. Therefore
\begin{equation}
S\;\to\;S-i\alpha_s,\qquad \alpha_s=\alpha_1s_1+\alpha_2s_2 .
\end{equation}
The net angular momentum subtracts, but the losses add. The rigid mode becomes
\begin{equation}
\omega=\frac{\tau}{S-i\alpha_s}=\tau\,\frac{S+i\alpha_s}{S^2+\alpha_s^2} .
\end{equation}
A positive imaginary part means decay. At $S=0$ the real part is zero, so the damped rigid model has no oscillation where the undamped one diverges. With finite exchange, \eqref{eq:lead} at $S=0$ becomes $\rho\omega^2-i\alpha_s\omega-\tau=0$, if the factor $(1-i\alpha_1)(1+i\alpha_2)$ that damping attaches to $\rho$ is set to one. This factor differs from one by $i(\alpha_2-\alpha_1)+\alpha_1\alpha_2$, which is of second order only for equal damping constants. For unequal constants with $\alpha_s\ll2\sqrt{\rho\tau}$, the first-order part changes $\omega$ by $\mp\tfrac{i}{2}(\alpha_2-\alpha_1)\sqrt{\tau/\rho}$, which is at most a fraction $\sqrt{\rho\tau}/s$ of the decay rate $\alpha_s/(2\rho)$. The bound is exceeded as $\alpha_s$ approaches $2\sqrt{\rho\tau}$, even if both constants are small. The roots of the simplified equation are
\begin{equation}
\omega=\frac{i\alpha_s}{2\rho}\pm\sqrt{\frac{\tau}{\rho}-\frac{\alpha_s^2}{4\rho^2}} .
\label{eq:damp}
\end{equation}
In this approximation the mode oscillates if $\alpha_s<2\sqrt{\rho\tau}$, and its amplitude then decays in the time $2\rho/\alpha_s$.

\subsection{Worked example: a perpendicular film}

Take sublattice 1 as FeCo with $g_1=2.2$ and sublattice 2 as Gd with $g_2=2.0$. The round model parameters are $T_c=500$ K, $M_{10}=900$ kA/m, $M_{20}=1100$ kA/m, $\beta_1=0.4$ and $\beta_2=0.7$. The anisotropy $K=20$ kJ/m$^3$ is assigned to FeCo and held constant, and $B=0.10$ T. The exchange density is $\Lambda=\lambda M_1M_2$ with $\lambda=100$ T per MA/m. Then $\rho=1/(\gamma_1\gamma_2\lambda)=2.94\times10^{-19}$ J\,s$^2$/m$^3$, independent of temperature.

The gyromagnetic ratios are $\gamma_1/2\pi=30.79$ and $\gamma_2/2\pi=27.99$ GHz/T. Equation \eqref{eq:TA} gives
\begin{align}
T_M&=500\left[1-(900/1100)^{1/0.3}\right]=244\ \mathrm K,\nonumber\\
T_A&=500\left[1-\left(\tfrac{900\times2.0}{1100\times2.2}\right)^{1/0.3}\right]=314\ \mathrm K .
\end{align}
The pole strength in \eqref{eq:Tpole}, divided by $2\pi$, is $2.80\times186.4/0.3\simeq1740$ GHz\,K/T. The constant term is $30.79-2.80\times1.3/0.6\simeq24.7$ GHz/T. At 330 K, which is 16.4 K above $T_A$, their sum is $106+25=131$ GHz/T, in agreement with the directly computed $M/S$. At 300 K it is $-128+25=-103$ GHz/T, also in agreement.

At $T_A$ the magnetizations are $M_1=606.5$ and $M_2=551.4$ kA/m, so $M=55.1$ kA/m remains. The common angular-momentum density is $s=3.135\times10^{-6}$ J\,s/m$^3$, and $\Lambda=33.4$ MJ/m$^3$. With $\tau=55.1\times0.10+40=45.5$ kJ/m$^3$, the leading frequency is
\begin{equation}
\frac{1}{2\pi}\sqrt{\frac{45.5\times10^3}{2.94\times10^{-19}}}\ \mathrm{s^{-1}}=62.6\ \mathrm{GHz}.
\end{equation}
The full quadratic gives $+66.6$ and $-58.7$ GHz. The offset follows from \eqref{eq:shift}: at $S=0$ it moves both roots by about $(\gamma_1+\gamma_2)B/2+K/s$, which is $2.94+1.02\simeq4.0$ GHz after division by $2\pi$. The sublattices remain nearly antiparallel. From \eqref{eq:psi}, $(\psi_1+\psi_2)/\psi_1=(s_1\omega-a_1)/\Lambda$, which is about 0.04 on the positive branch. This small canting carries all the transverse angular momentum when $S=0$.

The temperature range of the failure follows from $dS/dT=s\Delta\beta/(T_c-T_A)=5.05\times10^{-9}$ J\,s/(m$^3$K) at $T_A$. Linear extrapolation places $S^2=4\rho\tau$ at a distance of 46 K from $T_A$. With $K=0$ and the same field the distance is 16 K. Because $\tau$ and $dS/dT$ vary with temperature, the actual crossings are asymmetric: 43.7 K below and 48.5 K above $T_A$, and 14.2 K below and 17.9 K above for $K=0$. The rigid and full frequencies are 90.3 and 47.6 GHz at 330 K, but 24.6 and 22.7 GHz at 380 K. The rigid value is thus high by 90\,\% and 9\,\% of the full value, respectively.

The field slope needs the same care. At $T_A$ and zero field, \eqref{eq:slope} gives 69.9 GHz/T on the positive branch, and the full calculation gives the same to the digits shown. At 330 K and 0.10 T the full slope is 64 GHz/T, about half of $\gamma_{\rm eff}/2\pi=131$ GHz/T. At 300 K it is $-8$ instead of $-103$ GHz/T. In this model, reading $\gamma_{\rm eff}$ from the field slope of an anisotropic film near the pole therefore requires $S^2\gg4\rho\tau$. Near $T_M$ this condition does not ensure a small relative error: at $T_M$ itself $\gamma_{\rm eff}$ is zero, so any remaining slope dominates. In this film the full slope is 5 GHz/T at $T_M$, where $S^2/(4\rho\tau)$ is only 2.7. At 200 K, where the ratio is 7.9, it is 11.3 against $\gamma_{\rm eff}/2\pi=9.75$ GHz/T.

For $\alpha_1=\alpha_2=0.010$, $\alpha_s=6.27\times10^{-8}$ J\,s/m$^3$ at $T_A$, and $\alpha_s/(2\sqrt{\rho\tau})=0.27$. The positive mode still oscillates, at 64.3 GHz, and decays in 8.8 ps; the leading estimate $2\rho/\alpha_s$ is 9.4 ps. For these parameters exchange limits the rise of the frequency at a larger $|S|$ than damping does. The values at other temperatures are in the numerical output below. Below $T_M$ they refer to a state whose net magnetization points against the field; it is metastable and is held by the anisotropy.

\subsection{Relation to real films}

The parameters are meant to resemble amorphous GdFeCo films with perpendicular anisotropy, whose compensation temperatures can be placed near room temperature through composition. They are rough values, not a fit to one film, and $\lambda$, $K$ and $\alpha$ are the least certain. Of the neglected effects sized here, the shape anisotropy of a thin film has the largest effect on the frequency at $T_A$ and at 380 K, but it vanishes at $T_M$. It replaces $B$ by $B-\mu_0M$. This lowers $2K$ by $\mu_0M^2$, or 10\,\% at $T_A$ and 34\,\% at 380 K. With $\mu_0M\simeq0.07$ T, the positive mode at $T_A$ moves from 66.6 to about 62 GHz; at 380 K the rigid frequency falls by about 27\,\%. If $K$ is already an effective constant that includes the film shape, the reduction of $\tau$ must not be applied again. Such a constant does not capture the change of the field term in \eqref{eq:shift}, about 2 GHz at $T_A$: lowering $K$ by $\mu_0M^2/2$ gives 63.8 GHz for the positive mode, against 61.9 GHz with $B-\mu_0M$.

The field also changes the length of the Gd magnetization, which the model holds fixed. The exchange field on Gd at $T_A$ is $\lambda M_1=61$ T. If $M_2$ is an increasing, concave function of the total field on Gd, starting from zero, its relative change is at most $B/(\lambda M_1)=0.16\,\%$. Dividing the resulting change of $s_2$ by $dS/dT$ bounds the shift of $T_A$ from this source by about 1 K, to first order in the field. The same change raises $S$ in proportion to $B$, which lowers the positive mode at $T_A$ by up to about $sB/(2\rho\lambda M_1)$, or 1.4 GHz at 0.10 T after division by $2\pi$. For the field slope this is the larger effect: at the bound the zero-field slope at $T_A$ falls from 69.9 to about 56 GHz/T, whereas the shape term raises it only to 72 GHz/T. Variations of composition or temperature across a device are outside the model. Since $S$ passes through zero at $T_A$, they can place regions with opposite signs of $\gamma_{\rm eff}$ in the same film.

\section*{Table of computed values}
\begin{verbatim}
Reduced-unit simulation: M1=1, gamma1=1, gamma2=0.8 (dimensionless)
 M2=0.7: simulated gamma=2.4002, M/S=2.4000
 M2=0.9: simulated gamma=-0.7960, M/S=-0.8000
g FeCo = 2.2, g Gd = 2.0; Tc = 500 K
M10 = 900 kA/m, M20 = 1100 kA/m
beta1 = 0.4, beta2 = 0.7
lambda = 100 T per MA/m; K = 20 kJ/m3
B = 0.10 T; damping alpha = 0.010
gamma1/2pi = 30.79 GHz/T, gamma2/2pi = 27.99 GHz/T
Magnetization compensation T_M = 243.9 K
Angular-momentum compensation T_A = 313.6 K
Pole strength/2pi = 1739 GHz K/T
Columns: T [K], M [kA/m], S [1e-7 J s/m3], gamma_eff/2pi [GHz/T],
 rigid f [GHz], full f [GHz], full df/dB [GHz/T]
  200.0   -35.6  -5.818     9.75    -9.97    -9.42    11.26
  243.9     0.0  -3.560     0.00   -17.88   -15.87     4.98
  280.0    28.9  -1.706   -26.96   -40.00   -28.60    -3.71
  300.0    44.6  -0.687  -103.32  -102.95   -43.23    -8.19
  330.0    67.6   0.824   130.59    90.29    47.64    63.66
  350.0    82.5   1.814    72.33    42.32    33.51    56.26
  380.0   103.5   3.254    50.60    24.62    22.69    46.94
Largest error of leading quadratic in table = 6.5 %
At T_A:
 M1 = 606.5 kA/m, M2 = 551.4 kA/m, M = 55.1 kA/m
 s1 = s2 = 31.35 1e-7 J s/m3
 exchange density = 33.4 MJ/m3
 rho = 2.939e-19 J s2/m3; tau = 45.51 kJ/m3
 dS/dT = 5.045 1e-9 J s/(m3 K)
 capped f, leading formula = 62.6 GHz
 full f, two branches = 66.6 and -58.7 GHz
 zero-field df/dB: formula 69.9, full 69.9 GHz/T
 half-window S^2 = 4 rho tau: 45.8 K
 same half-window with K = 0: 16.0 K
 alpha_s = 0.627 1e-7 J s/m3
 alpha_s/(2 sqrt(rho tau)) = 0.271
 damped full f = 64.3 GHz, decay time = 8.79 ps
 decay time from 2 rho/alpha_s = 9.37 ps
 shape term mu0 M^2/(2K) = 9.6 %
 shape term at 380 K = 33.6 %
 exchange field on Gd = 60.7 T; B/B_ex = 0.16 %
 bound on T_A shift from Gd length change = 1.02 K
\end{verbatim}
